# Why smooth electrostatic disorder broadens band edges but barely broadens vertical absorption: test program

```python
"""
Result under test: a smooth electrostatic energy U(r), common to both band edges,
broadens both densities of states by its rms sigma, but cancels in the local gap.
Without electron-hole attraction, only its gradient broadens vertical absorption.
In the local-field approximation the leading tail at depth D below the gap is
    sqrt(D/27) * exp(-D/E_U),   E_U = (hbar^2 sigma^2 / (12 mu L^2))^(1/3),
where L is the correlation length and mu the reduced electron-hole mass.
The clean absorption edge is normalized to sqrt(E - E_gap).
Units inside the program: eV and nm; masses in free-electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import circulant, eigh
from scipy.special import airy

K = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/(2 m0), eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm
gap, m_c, m_v, eps_r = 3.1, 0.34, 3.0, 13.0
sigma, L, temperature = 0.040, 20.0, 300.0
mu = m_c * m_v / (m_c + m_v)
slope_rms = sigma / L
kT = const.k * temperature / const.e


def urbach(length, mass):
    return (K * (sigma / length)**2 / (6 * mass))**(1 / 3)


E_U = urbach(L, mu)
theta_rms = (K * slope_rms**2 / mu)**(1 / 3)


def airy_step(z):
    """Integral of Ai^2 from z to infinity; negligible beyond z = 60."""
    z = np.minimum(z, 60.0)
    ai, aip, _, _ = airy(z)
    return aip**2 - z * ai**2


def absorption(depth):
    """3D absorption at E_gap - depth, averaged over Gaussian field vectors."""
    t = np.linspace(0.02, 14, 40001)                    # field / component rms
    weight = np.sqrt(2 / np.pi) * t**2 * np.exp(-t**2 / 2)
    theta = theta_rms * t**(2 / 3)
    return trapezoid(weight * np.pi * np.sqrt(theta) * airy_step(depth / theta), t)


def gaussian_edge(depth, rms):
    """Average of sqrt(-depth - shift) over Gaussian shifts of given rms."""
    y = np.linspace(0, np.sqrt(12 * rms), 20001)
    p = np.exp(-(depth + y**2)**2 / (2 * rms**2)) / (np.sqrt(2 * np.pi) * rms)
    return trapezoid(2 * y**2 * p, y)


def slope_energy(func, depth):
    h = 1e-4
    return 2 * h / np.log(func(depth - h) / func(depth + h))


# --- Airy absorption in one field: Laplace integral against return amplitude
x = np.linspace(-14, 60, 200001)
laplace = trapezoid(np.pi * airy_step(-x) * np.exp(-x), x)
assert abs(laplace / (np.sqrt(np.pi) / 2 * np.exp(1 / 12)) - 1) < 1e-5

# --- Exponential tail: direct field average against its asymptotic form
tail_ratio = {}
for n in (20, 30):
    D = n * E_U
    tail_ratio[n] = absorption(D) / (np.sqrt(D / 27) * np.exp(-n))
    assert abs(tail_ratio[n] / (1 + 1.5 / n) - 1) < 6e-3

# --- Variance of the local gap for partly correlated, unequal shifts
rng = np.random.default_rng(7)
a, b = rng.standard_normal((2, 400000))
rho, scale = 0.8, 0.6
sample_var = np.var(a - scale * (rho * a + np.sqrt(1 - rho**2) * b))
assert abs(sample_var / (1 + scale**2 - 2 * rho * scale) - 1) < 0.01

# --- One-dimensional two-band Hamiltonians on a periodic plane-wave grid
N, box = 512, 400.0
grid = np.arange(N) * box / N
k_grid = 2 * np.pi * np.fft.fftfreq(N, box / N)
kinetic = K * circulant(np.fft.ifft(k_grid**2).real)


def random_potential(length):
    q = 2 * np.pi * np.arange(60) / box
    w = np.exp(-(q * length)**2 / 2)
    w[0] *= 0.5
    w /= w.sum()
    assert abs(np.sum(w * q**2) * length**2 - 1) < 1e-3  # slope rms is sigma/L
    c, s = rng.standard_normal((2, q.size)) * np.sqrt(w) * sigma
    phase = np.outer(grid, q)
    U = np.cos(phase) @ c + np.sin(phase) @ s
    dU = np.cos(phase) @ (q * s) - np.sin(phase) @ (q * c)
    return U, dU


def conduction(U):
    return eigh(kinetic / m_c + np.diag(U))


def valence(U):
    return eigh(-kinetic / m_v + np.diag(U))


def pair_spectrum(c, v):
    """Transition energies measured from the clean gap, and their strengths."""
    return c[0][:, None] - v[0][None, :], (c[1].T @ v[1])**2


def pair_ratio(spectrum, beta):
    clean = np.exp(-beta * K * k_grid**2 / mu).sum()
    return np.sum(spectrum[1] * np.exp(-beta * spectrum[0])) / clean


beta_wide, beta_fine = 1 / 0.040, 1 / 0.012
runs, deep, shallow = 4, 0.020, 0.005
names = ("conduction DOS", "valence DOS", "absorption, same U",
         "absorption, 0.6 U in valence", "absorption, independent U")
found, local = np.zeros((2, runs, 5))
excess, excess_local = np.zeros((2, runs))
counts, counts_local = np.zeros((2, 2))
strength_deep = strength_shallow = strength_local = 0.0
for r in range(runs):
    U, dU = random_potential(L)
    U2, _ = random_potential(L)
    c, v = conduction(U), valence(U)
    same = pair_spectrum(c, v)
    B = beta_wide
    found[r] = (np.exp(-B * c[0]).sum() / np.exp(-B * K * k_grid**2 / m_c).sum(),
                np.exp(B * v[0]).sum() / np.exp(-B * K * k_grid**2 / m_v).sum(),
                pair_ratio(same, B),
                pair_ratio(pair_spectrum(c, valence(scale * U)), B),
                pair_ratio(pair_spectrum(c, valence(U2)), B))
    local[r] = [np.exp(-B * g).mean() for g in (U, -U, 0 * U, (1 - scale) * U, U - U2)]
    excess[r] = pair_ratio(same, beta_fine) - 1
    excess_local[r] = np.exp(beta_fine**3 * K * dU**2 / (12 * mu)).mean() - 1
    counts += [np.sum(c[0] < -deep), np.sum(v[0] > deep)]
    for i, (shift, mass) in enumerate(((-U, m_c), (U, m_v))):
        kinetic_room = np.maximum(shift - deep, 0)
        counts_local[i] += box * np.sqrt(kinetic_room * mass / K).mean() / np.pi
    strength_deep += same[1][same[0] < -deep].sum()
    strength_shallow += same[1][same[0] < -shallow].sum()
    force = np.abs(dU) + 1e-12
    theta = (K * force**2 / mu)**(1 / 3)
    strength_local += box * (force / theta * airy_step(shallow / theta)).mean()
assert np.all(np.abs(found / local - 1) < 0.04)
assert abs(excess.mean() / excess_local.mean() - 1) < 0.10
assert np.all(np.abs(counts / counts_local - 1) < 0.10)   # whole-number level counts
assert abs(strength_shallow / strength_local - 1) < 0.20  # discrete levels, few boxes
assert strength_deep < 0.05 * counts[0]

# --- Rougher potential: the residual must still follow the local gradient
L_rough, rough, rough_local = 14.0, 0.0, 0.0
for r in range(2):
    U, dU = random_potential(L_rough)
    rough += (pair_ratio(pair_spectrum(conduction(U), valence(U)), beta_fine) - 1) / 2
    rough_local += (np.exp(beta_fine**3 * K * dU**2 / (12 * mu)).mean() - 1) / 2
assert abs(rough / rough_local - 1) < 0.15

# --- Sizes of neglected effects
rydberg = COULOMB / eps_r / 2 * (COULOMB / eps_r * mu / (2 * K))
bohr = 2 * K * eps_r / (COULOMB * mu)
field_unit = 2 * rydberg / bohr
stark = 2.25 * 2 * rydberg * 3 * (slope_rms / field_unit)**2
zero_point = 1.5 * np.sqrt(2 * K / m_c * sigma / L**2)
N_c = 2 * (m_c * kT / (4 * np.pi * K))**1.5 * 1e21
fill_density = N_c * np.exp(-sigma**2 / (2 * kT**2))


def tunnel_length(depth):
    best_force = slope_rms * (4 / 3 * (depth / theta_rms)**1.5)**(1 / 3)
    return depth / best_force


print(f"Gap {gap:.1f} eV; masses: electron {m_c:.2f}, hole {m_v:.1f}, reduced {mu:.4f} m0")
print(f"Potential rms {1e3*sigma:.0f} meV; correlation length {L:.0f} nm; permittivity {eps_r:.0f}")
print(f"Rms field, one component: {slope_rms*10:.4f} MV/cm = {1e3*slope_rms:.2f} mV/nm")
print(f"Field energy theta at that field: {1e3*theta_rms:.2f} meV")
print(f"Residual absorption edge E_U: {1e3*E_U:.2f} meV; E_U/sigma = {E_U/sigma:.3f}")
for length in (10.0, 40.0):
    print(f"E_U for correlation length {length:.0f} nm: {1e3*urbach(length, mu):.2f} meV")
print(f"False gap rms for independent edges: {1e3*np.sqrt(2)*sigma:.1f} meV")
print("3D local-approximation values relative to the clean edge at +40 meV (dimensionless):")
ref = np.sqrt(sigma)
for D in (0.010, 0.020, 0.040):
    print(f" depth {1e3*D:.0f} meV: DOS {gaussian_edge(D, sigma)/ref:.3e}, absorption "
          f"{absorption(D)/ref:.3e}, if independent {gaussian_edge(D, np.sqrt(2)*sigma)/ref:.3e}")
print(f"Local slope energy at 40 meV depth: DOS {1e3*slope_energy(lambda d: gaussian_edge(d, sigma), 0.04):.2f} meV, "
      f"absorption {1e3*slope_energy(absorption, 0.04):.2f} meV")
for n, value in tail_ratio.items():
    print(f"Tail / leading exponential form at depth {n} E_U: {value:.4f}")
print(f"Sampled gap variance, rho {rho}, scale {scale}: {sample_var:.4f} sigma^2")
print(f"1D test: {runs} boxes of {box:.0f} nm, {N} points each")
print("Ratio to clean, weight exp(-E/40 meV): diagonalized | local formula")
for name, f, p in zip(names, found.mean(0), local.mean(0)):
    print(f" {name}: {f:.4f} | {p:.4f}")
print(f"Absorption excess, weight exp(-E/12 meV), L 20 nm: {excess.mean():.5f} | {excess_local.mean():.5f}")
print(f"Same excess, L {L_rough:.0f} nm: {rough:.5f} | {rough_local:.5f}")
print(f"Conduction levels over 20 meV below edge: {counts[0]:.0f} | {counts_local[0]:.1f}")
print(f"Valence levels over 20 meV above edge: {counts[1]:.0f} | {counts_local[1]:.1f}")
print(f"Pair strength over 20 meV below gap: {strength_deep:.4f} (dimensionless)")
print(f"Pair strength over 5 meV below gap: {strength_shallow:.3f} | {strength_local:.3f}")
print("Sizes of neglected effects:")
print(f" exciton binding {1e3*rydberg:.1f} meV, radius {bohr:.2f} nm")
print(f" exciton Stark shift at rms total field (field ionization also broadens the line, by slightly more): {1e3*stark:.2f} meV")
print(f" thermal energy at {temperature:.0f} K: {1e3*kT:.1f} meV")
print(f" electron zero-point energy for curvature sigma/(L*L) on each axis (true minima are sharper): {1e3*zero_point:.1f} meV")
print(f" tunnelling length at 20 and 40 meV depth: {tunnel_length(0.02):.1f}, {tunnel_length(0.04):.1f} nm")
print(f" one charge exceeds the component rms field within {np.sqrt(COULOMB/eps_r/slope_rms):.1f} nm")
print(f" Boltzmann estimate, somewhat high, of where wells begin to fill: {fill_density:.1e} electrons/cm3")
print(f" E_U with an immobile hole {1e3*urbach(L, m_c):.2f} meV")
print(f" gap rms if valence shift is 10% smaller: {1e3*0.1*sigma:.1f} meV")
print("all assertions hold")
```

Printed output:

```
Gap 3.1 eV; masses: electron 0.34, hole 3.0, reduced 0.3054 m0
Potential rms 40 meV; correlation length 20 nm; permittivity 13
Rms field, one component: 0.0200 MV/cm = 2.00 mV/nm
Field energy theta at that field: 7.93 meV
Residual absorption edge E_U: 4.37 meV; E_U/sigma = 0.109
E_U for correlation length 10 nm: 6.93 meV
E_U for correlation length 40 nm: 2.75 meV
False gap rms for independent edges: 56.6 meV
3D local-approximation values relative to the clean edge at +40 meV (dimensionless):
 depth 10 meV: DOS 3.105e-01, absorption 1.467e-02, if independent 4.025e-01
 depth 20 meV: DOS 2.253e-01, absorption 1.785e-03, if independent 3.250e-01
 depth 40 meV: DOS 1.042e-01, absorption 2.320e-05, if independent 1.989e-01
Local slope energy at 40 meV depth: DOS 23.17 meV, absorption 4.55 meV
Tail / leading exponential form at depth 20 E_U: 1.0719
Tail / leading exponential form at depth 30 E_U: 1.0486
Sampled gap variance, rho 0.8, scale 0.6: 0.3987 sigma^2
1D test: 4 boxes of 400 nm, 512 points each
Ratio to clean, weight exp(-E/40 meV): diagonalized | local formula
 conduction DOS: 1.4384 | 1.4396
 valence DOS: 1.8844 | 1.8846
 absorption, same U: 1.0009 | 1.0000
 absorption, 0.6 U in valence: 1.0393 | 1.0391
 absorption, independent U: 3.1079 | 3.1124
Absorption excess, weight exp(-E/12 meV), L 20 nm: 0.03278 | 0.03312
Same excess, L 14 nm: 0.05655 | 0.05781
Conduction levels over 20 meV below edge: 57 | 55.7
Valence levels over 20 meV above edge: 214 | 214.1
Pair strength over 20 meV below gap: 0.1768 (dimensionless)
Pair strength over 5 meV below gap: 6.124 | 6.094
Sizes of neglected effects:
 exciton binding 24.6 meV, radius 2.25 nm
 exciton Stark shift at rms total field (field ionization also broadens the line, by slightly more): 2.79 meV
 thermal energy at 300 K: 25.9 meV
 electron zero-point energy for curvature sigma/(L*L) on each axis (true minima are sharper): 7.1 meV
 tunnelling length at 20 and 40 meV depth: 5.7, 8.1 nm
 one charge exceeds the component rms field within 7.4 nm
 Boltzmann estimate, somewhat high, of where wells begin to fill: 1.5e+18 electrons/cm3
 E_U with an immobile hole 4.21 meV
 gap rms if valence shift is 10% smaller: 4.0 meV
all assertions hold
```
